# Thermal-to-Quantum Escape Crossover at a 10 GHz Macrospin Saddle: a program that tests the result

```python
"""Thermal-to-quantum escape crossover of a weakly damped macrospin.

Result under test: T_c = hbar*omega_b/(2*pi*k_B), omega_b = 2*pi*f, f = 10 GHz.
Energy E = D*mx^2 - K*mz^2 (z easy, x hard, saddles at +-y, barrier K).
J = hbar*S       angular momentum;  omega_b = 2*sqrt(K*D)/J  saddle growth rate
r = K/D          anisotropy ratio;  the crossover is smooth for r < 1
k2               depth below the barrier top divided by K (0 top, 1 bottom)
B_k, B_h         easy-axis and hard-axis fields, K = m*B_k/2, D = m*B_h/2
alpha            Gilbert damping
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import elliprd

hbar, kB, eV = const.hbar, const.k, const.e
gamma = const.physical_constants["electron gyromag. ratio"][0]

# ---------- crossover temperature for the stated frequency ----------
f_saddle = 10e9
omega_b = 2 * np.pi * f_saddle
T_c = hbar * omega_b / (2 * np.pi * kB)
assert abs(T_c * 1e3 - 76) < 1

# ---------- element: ellipsoid whose width is solved to give f ----------
Ms, length, thick, alpha = 1.2e6, 36e-9, 5e-9, 0.01
mu0M = const.mu_0 * Ms


def demag(width):
    """Demagnetizing factors along thickness x, width y, length z."""
    a, b, c = thick / 2, width / 2, length / 2
    pre = a * b * c / 3
    return (pre * elliprd(b*b, c*c, a*a), pre * elliprd(a*a, c*c, b*b),
            pre * elliprd(a*a, b*b, c*c))


def fields(width):
    nx, ny, nz = demag(width)
    return mu0M * (ny - nz), mu0M * (nx - ny)


def saddle_frequency(width):
    bk, bh = fields(width)
    return gamma * np.sqrt(max(bk * bh, 0.0)) / (2 * np.pi)


trial_widths = np.linspace(1.02 * thick, 0.99 * length, 200)
widest_peak = trial_widths[np.argmax([saddle_frequency(w) for w in trial_widths])]
width = brentq(lambda w: saddle_frequency(w) - f_saddle, widest_peak, 0.999 * length)
Nx, Ny, Nz = demag(width)
B_k, B_h = fields(width)
r = B_k / B_h
assert r < 1
# demagnetizing factor from its defining integral, lengths in units of thick/2
ax = np.array([1.0, width / thick, length / thick])
Ny_quad = 0.5 * np.prod(ax) * quad(
    lambda s: 1 / ((ax[1]**2 + s) * np.sqrt(np.prod(ax**2 + s))), 0, np.inf)[0]
assert abs(Ny_quad - Ny) < 1e-6 and abs(Nx + Ny + Nz - 1) < 1e-10

volume = np.pi / 6 * length * width * thick
moment = Ms * volume
S_device = moment / gamma / hbar
barrier = 0.5 * moment * B_k
omega_0 = gamma * np.sqrt(B_k * (B_k + B_h))

# ---------- tunnelling exponent per unit S, by quadrature ----------
nodes, weights = np.polynomial.legendre.leggauss(300)
theta, wt = nodes * np.pi / 2, weights * np.pi / 2


def exponent(k2, ratio):
    """2 * integral |imaginary mx| dphi under one barrier, per unit S."""
    s2 = np.sin(theta)**2
    return 2 * np.sum(wt * k2 * np.cos(theta)**2
                      / np.sqrt((1 / ratio + k2 * s2) * (1 - k2 * s2)))


def slope(k2, ratio):
    """Imaginary-time period in the same units."""
    s2 = np.sin(theta)**2
    return np.sqrt(ratio) * np.sum(wt / np.sqrt((1 - k2*s2) * (1 + ratio*k2*s2)))


step = 1e-4
for k2 in (0.05, 0.3, 0.7):
    numeric = (exponent(k2 + step, r) - exponent(k2 - step, r)) / (2 * step)
    assert abs(numeric / slope(k2, r) - 1) < 1e-5
assert abs(exponent(1.0, r) / (4 * np.arcsinh(np.sqrt(r))) - 1) < 1e-4
barrier_over_kTc = barrier / (kB * T_c)
assert abs(barrier_over_kTc / (S_device * slope(0.0, r)) - 1) < 1e-6

# ---------- best escape depth: smooth for r < 1, jump for r > 1 ----------
depths = np.linspace(0, 1, 1001)


def best_depth(T_over_Tc, ratio):
    total = [np.pi * np.sqrt(ratio) / T_over_Tc * (1 - d) + exponent(d, ratio)
             for d in depths]
    return depths[int(np.argmin(total))]


depth_above, depth_near = best_depth(1.02, r), best_depth(0.98, r)
depth_below = best_depth(0.90, r)
assert depth_above == 0 and 0 < depth_near < depth_below < 1
depth_jump = best_depth(1.04, 4.0)
assert depth_jump > 0.5

# ---------- exact quantum spin: splittings give exponent and T_c ----------
S_test = 200
m = np.arange(-S_test, S_test + 1)
ladder = 0.5 * np.sqrt(S_test * (S_test + 1) - m[:-1] * (m[:-1] + 1.0))
Sz = np.diag(ladder, 1) + np.diag(ladder, -1)      # basis: eigenstates of Sx
S_eff = S_test + 0.5                               # semiclassical spin length
levels = np.linalg.eigvalsh((np.diag(m**2 / r) - Sz @ Sz) / S_eff**2)
n_pairs = int(np.sum(levels < 0)) // 2
pairs = levels[:2 * n_pairs].reshape(-1, 2)
centre, split = pairs.mean(axis=1), pairs[:, 1] - pairs[:, 0]
spacing = (centre[2:] - centre[:-2]) / 2
centre, split = centre[1:-1], split[1:-1]
use = (split / spacing > 1e-9) & (split / spacing < 0.01)
centre, split, spacing = centre[use], split[use], spacing[use]
assert len(centre) >= 5
# two equivalent barriers double the splitting amplitude for integer S
B_exact = -2 * np.log(np.pi * split / (2 * spacing))
B_formula = np.array([S_eff * exponent(-e, r) for e in centre])
exponent_error = np.max(np.abs(B_exact - B_formula))
assert exponent_error < 0.1
kT_levels = np.diff(centre) / -np.diff(B_exact)
mid_depth = -(centre[1:] + centre[:-1]) / 2
kT_top = np.polyfit(mid_depth, kT_levels, 1)[1]
Tc_ratio_exact = kT_top * np.pi * S_eff * np.sqrt(r)
assert abs(Tc_ratio_exact - 1) < 0.02

# ---------- damping: formula, vector LLG equation, explicit bath ----------


def growth_formula(a):
    """Positive root lambda/omega_b of the damped saddle equation."""
    b = a * (1 - r) / np.sqrt(r)
    return (-b + np.sqrt(b * b + 4 * (1 + a * a))) / (2 * (1 + a * a))


def growth_llg(a):
    def rate(v):
        field = np.array([-B_h * v[0], 0.0, B_k * v[2]])
        torque = np.cross(v, field)
        return -gamma * (torque + a * np.cross(v, torque)) / (1 + a * a)
    h, saddle = 1e-5, np.array([0.0, 1.0, 0.0])
    jac = np.array([(rate(saddle + h*e) - rate(saddle - h*e)) / (2*h)
                    for e in np.eye(3)]).T
    return np.max(np.linalg.eigvals(jac).real) / omega_b


def growth_bath(a, n=90):
    """Hamiltonian saddle plus ohmic oscillators on mx and mz; J=omega_b=1."""
    K, D = np.sqrt(r) / 2, 1 / (2 * np.sqrt(r))
    logw = np.linspace(np.log(1e-3), np.log(1e3), n)
    w = np.exp(logw)
    c = np.sqrt(2 / np.pi * a * w * (logw[1] - logw[0])) / w
    N = 2 + 2 * n
    stiff = np.zeros((N, N))
    stiff[0, 0], stiff[1, 1] = 2 * D, -2 * K
    for comp in (0, 1):
        idx = 2 + comp * n + np.arange(n)
        stiff[comp, comp] += np.sum(c**2 * w**2)
        stiff[idx, idx] = w**2
        stiff[comp, idx] = stiff[idx, comp] = -c * w**2
    motion = np.zeros((N + 2 * n, N + 2 * n))
    motion[0, :N], motion[1, :N] = -stiff[1], stiff[0]
    motion[2:N, N:] = np.eye(2 * n)
    motion[N:, :N] = -stiff[2:]
    return np.max(np.linalg.eigvals(motion).real)


for a in (0.01, 0.1):
    assert abs(growth_llg(a) - growth_formula(a)) < 1e-6
    assert abs(growth_bath(a) - growth_formula(a)) < 1e-3
T_c_damped = T_c * growth_formula(alpha)

# ---------- quantum enhancement of the thermal rate above T_c ----------


def enhancement(T):
    x = hbar / (2 * kB * T)
    return omega_b / omega_0 * np.sinh(omega_0 * x) / np.sin(omega_b * x)


T_test = 2 * T_c
nu = 2 * np.pi * kB * T_test / hbar * np.arange(1, 200001)
product = np.exp(np.sum(np.log((nu**2 + omega_0**2) / (nu**2 - omega_b**2))))
assert abs(product / enhancement(T_test) - 1) < 1e-4
x300 = hbar / (kB * 300)
correction_300 = x300**2 * (omega_0**2 + omega_b**2) / 24
assert abs((enhancement(300.0) - 1) / correction_300 - 1) < 1e-3

# ---------- sizes of neglected effects and retention ----------
B_exponent = S_device * exponent(1.0, r)
T_equal = barrier / (kB * B_exponent)
S_visible = 30 / (np.pi * np.sqrt(r))
A_ex, K_int = 20e-12, 1e-3
B_exchange = 2 * A_ex * (np.pi / length)**2 / Ms
assert B_exchange > B_k
B_interface = 2 * K_int / (Ms * thick)
assert B_h - B_interface > B_k
T_c_interface = T_c * np.sqrt((B_h - B_interface) / B_h)
delta_300 = barrier / (kB * 300)
retention_days = np.exp(delta_300) / (2 * omega_0 / (2 * np.pi)) / 86400

print(f"saddle frequency f = {f_saddle/1e9:.1f} GHz")
print(f"saddle growth rate omega_b = {omega_b:.4e} 1/s")
print(f"crossover temperature T_c = {T_c*1e3:.2f} mK")
print(f"wrong value if f is used as omega_b = {T_c*1e3/(2*np.pi):.2f} mK")
print(f"magnetization Ms = {Ms/1e3:.0f} kA/m; mu0*Ms = {mu0M:.3f} T")
print(f"length = {length*1e9:.1f} nm; thickness = {thick*1e9:.1f} nm")
print(f"solved width = {width*1e9:.2f} nm; volume = {volume*1e27:.0f} nm^3")
print(f"demagnetizing factors x, y, z = {Nx:.4f}, {Ny:.4f}, {Nz:.4f}")
print(f"easy-axis field B_k = {B_k*1e3:.1f} mT")
print(f"hard-axis field B_h = {B_h*1e3:.1f} mT")
print(f"anisotropy ratio r = K/D = {r:.4f}")
print(f"well frequency = {omega_0/(2*np.pi*1e9):.2f} GHz")
print(f"spin number S = {S_device:.4e}")
print(f"barrier K = {barrier/eV:.4f} eV")
print(f"barrier/(k_B*300 K) = {delta_300:.2f}")
print(f"rough transition-state retention at 300 K = {retention_days:.3g} days")
print(f"barrier/(k_B*T_c) = {barrier_over_kTc:.4e}")
print(f"log10 of thermal Boltzmann factor at T_c = {-barrier_over_kTc/np.log(10):.0f}")
print(f"zero-temperature tunnelling exponent = {B_exponent:.4e}")
print(f"temperature where the two exponents are equal = {T_equal*1e3:.2f} mK")
print(f"spin S for thermal exponent 30 at T_c = {S_visible:.1f}")
print(f"best depth/K at 1.02, 0.98, 0.90 T_c = "
      f"{depth_above:.3f}, {depth_near:.3f}, {depth_below:.3f}")
print(f"best depth/K at 1.04 T_c for r = 4 (jump case) = {depth_jump:.3f}")
print(f"exact spin test: S = {S_test}, level pairs used = {len(centre)}")
print(f"exact spin test: largest exponent error = {exponent_error:.4f}")
print(f"exact spin test: extrapolated T_c / formula = {Tc_ratio_exact:.4f}")
print(f"damping alpha = {alpha}; growth rate/omega_b = {growth_formula(alpha):.5f}")
print(f"explicit bath growth rate/omega_b = {growth_bath(alpha):.5f}")
print(f"damped crossover temperature = {T_c_damped*1e3:.2f} mK")
print(f"quantum rate enhancement at 2 T_c without damping = {enhancement(T_test):.4f}")
print(f"relative quantum rate correction at 300 K without damping = {correction_300:.2e}")
print(f"exchange stiffness (rough) = {A_ex*1e12:.0f} pJ/m")
print(f"exchange field of half-cosine mode in a bar of uniform cross-section = {B_exchange*1e3:.1f} mT")
print(f"interface anisotropy (rough) = {K_int*1e3:.1f} mJ/m^2")
print(f"interface field opposing B_h, flat film of same thickness = {B_interface*1e3:.1f} mT")
print(f"T_c if B_h drops by that flat-film value (lower for the ellipsoid's own) = {T_c_interface*1e3:.1f} mK")
print("all tests passed")
```

Output:

```
saddle frequency f = 10.0 GHz
saddle growth rate omega_b = 6.2832e+10 1/s
crossover temperature T_c = 76.38 mK
wrong value if f is used as omega_b = 12.16 mK
magnetization Ms = 1200 kA/m; mu0*Ms = 1.508 T
length = 36.0 nm; thickness = 5.0 nm
solved width = 20.02 nm; volume = 1887 nm^3
demagnetizing factors x, y, z = 0.7538, 0.1712, 0.0751
easy-axis field B_k = 144.9 mT
hard-axis field B_h = 878.6 mT
anisotropy ratio r = K/D = 0.1650
well frequency = 10.79 GHz
spin number S = 1.2193e+05
barrier K = 1.0240 eV
barrier/(k_B*300 K) = 39.61
rough transition-state retention at 300 K = 85.6 days
barrier/(k_B*T_c) = 1.5558e+05
log10 of thermal Boltzmann factor at T_c = -67567
zero-temperature tunnelling exponent = 1.9301e+05
temperature where the two exponents are equal = 61.57 mK
spin S for thermal exponent 30 at T_c = 23.5
best depth/K at 1.02, 0.98, 0.90 T_c = 0.000, 0.092, 0.396
best depth/K at 1.04 T_c for r = 4 (jump case) = 0.879
exact spin test: S = 200, level pairs used = 8
exact spin test: largest exponent error = 0.0074
exact spin test: extrapolated T_c / formula = 1.0004
damping alpha = 0.01; growth rate/omega_b = 0.98972
explicit bath growth rate/omega_b = 0.98974
damped crossover temperature = 75.60 mK
quantum rate enhancement at 2 T_c without damping = 2.4392
relative quantum rate correction at 300 K without damping = 2.31e-07
exchange stiffness (rough) = 20 pJ/m
exchange field of half-cosine mode in a bar of uniform cross-section = 253.8 mT
interface anisotropy (rough) = 1.0 mJ/m^2
interface field opposing B_h, flat film of same thickness = 333.3 mT
T_c if B_h drops by that flat-film value (lower for the ellipsoid's own) = 60.2 mK
all tests passed
```
